\section{Spacing laws of Liesegang bands in the supersaturation model}

A glass in which silver ions have been introduced by ion exchange is held in hydrogen. Hydrogen enters through the surface and reduces the ions to atoms. The atoms form a band of particles wherever their concentration reaches a nucleation threshold. For a model of this process we derive three laws: the time law, which links the depth $x_n$ of the $n$th band to the time $t_n$ of its formation; the spacing law, which fixes the ratio $x_{n+1}/x_n$; and the Matalon--Packter law, which gives the dependence of this ratio on the concentrations of the two reactants.

\subsection{Premises and conventions}

The glass fills the half-space $x>0$, and all fields depend on $x$ and on the time $t$ alone. Hydrogen is the outer reactant and the silver ion is the inner reactant. The reaction is
\begin{equation}
\mathrm{Ag^+}+\tfrac12\,\mathrm{H_2}\longrightarrow \mathrm{Ag}+\mathrm{H^+}.
\end{equation}
The concentration $a$ counts the hydrogen atoms contained in dissolved molecules, two per molecule, so that one unit of $a$ reduces one silver ion. The premises are as follows.

\begin{enumerate}
\item The silver ions are immobile and have the uniform initial concentration $b_0$. The protons formed by the reaction are immobile too.
\item Hydrogen diffuses with the constant diffusivity $D_a$, and its concentration at $x=0$ is held at $a_0$ from $t=0$ on. The reaction is so fast that it takes place in a plane, the front $x_f(t)$. Ahead of the front $a=0$ and the ion concentration is $b_0$; behind it there are no ions.
\item The silver atoms, of concentration $c$, diffuse with the constant diffusivity $D_c$ behind the front and do not enter the unreduced glass ahead of it.
\item A band forms where and when $c$ first reaches the threshold $c^*<b_0$. It is a thin plane, and from its formation on it holds $c=0$ at its position. It does not hinder the hydrogen.
\item A first band exists at a depth $x_1$, where it formed at the time $t_1$ at which the front passed.
\end{enumerate}

The derivation uses two dimensionless parameters,
\begin{equation}
\sigma=\frac{c^*}{b_0},\qquad \mu=\frac{D_c}{D_f},
\end{equation}
where $D_f$ describes the motion of the front and is found next.

\subsection{The front and the time law}

Behind the front the hydrogen obeys
\begin{equation}
\frac{\partial a}{\partial t}=D_a\frac{\partial^2 a}{\partial x^2},\qquad a(0,t)=a_0,\qquad a(x_f,t)=0 .
\end{equation}
An advance $dx_f$ of the front consumes $b_0\,dx_f$ hydrogen atoms per unit area, and these arrive by diffusion. Hence
\begin{equation}
-D_a\left.\frac{\partial a}{\partial x}\right|_{x_f}=b_0\frac{dx_f}{dt}.
\label{eq:stefan}
\end{equation}
The function
\begin{equation}
a=a_0\left[1-\frac{\operatorname{erf}\!\big(x/(2\sqrt{D_at})\big)}{\operatorname{erf}\lambda}\right],\qquad x_f=2\lambda\sqrt{D_at},
\end{equation}
satisfies the diffusion equation and both boundary values for any constant $\lambda>0$. Its flux at the front is
\begin{equation}
-D_a\left.\frac{\partial a}{\partial x}\right|_{x_f}=\frac{a_0\,e^{-\lambda^2}}{\sqrt{\pi}\,\operatorname{erf}\lambda}\sqrt{\frac{D_a}{t}},
\end{equation}
while $dx_f/dt=\lambda\sqrt{D_a/t}$. Equation~\eqref{eq:stefan} therefore becomes
\begin{equation}
\frac{a_0}{b_0}=\sqrt{\pi}\,\lambda\,e^{\lambda^2}\operatorname{erf}\lambda .
\label{eq:lambda}
\end{equation}
The right-hand side rises continuously from zero to infinity, because each of its factors increases with $\lambda$. Each ratio $a_0/b_0$ thus fixes one $\lambda$. With
\begin{equation}
D_f=2\lambda^2D_a
\label{eq:Df}
\end{equation}
the motion of the front reads
\begin{equation}
x_f^2=2D_ft,\qquad \frac{dx_f}{dt}=\frac{D_f}{x_f}.
\label{eq:front}
\end{equation}

It remains to show that the bands form at the front. Between the last band and the front, $c$ obeys the diffusion equation without sources. Consider the moment at which $c$ first reaches $c^*$. By the strong maximum principle this value cannot occur at an interior point, since $c$ would then have been constant at earlier times, contrary to $c=0$ at the band. It does not occur at the band either. It therefore occurs at the front. Once the new band exists, the region between it and the previous band has $c=0$ at both ends, no source, and initial values not above $c^*$. By the same principle $c$ stays below $c^*$ there, and no further band forms in it. Every band position is thus a front position at the time of formation, and
\begin{equation}
x_n=\sqrt{2D_f\,t_n}.
\label{eq:time}
\end{equation}
This is the time law.

\subsection{The spacing law}

After the $n$th band has formed, the atoms occupy the region $x_n<x<x_f(t)$, whose width is zero at $t=t_n$. When the front advances by $dx_f$, it liberates $b_0\,dx_f$ atoms per unit area. Of these, $c(x_f,t)\,dx_f$ fill the newly opened slab, and the rest diffuses back towards the band. The atom problem is therefore
\begin{equation}
\frac{\partial c}{\partial t}=D_c\frac{\partial^2c}{\partial x^2},\qquad c(x_n,t)=0,\qquad
(b_0-c)\frac{dx_f}{dt}=D_c\frac{\partial c}{\partial x}\ \text{ at } x=x_f ,
\end{equation}
with $c$ continuous and equal to zero at the start. We scale with the band position,
\begin{equation}
\xi=\frac{x-x_n}{x_n},\qquad \theta=\frac{D_c(t-t_n)}{x_n^2},\qquad z=\frac{x_f-x_n}{x_n},\qquad u=\frac{c}{b_0}.
\end{equation}
Equation~\eqref{eq:front} gives $x_f^2-x_n^2=2D_f(t-t_n)$. Division by $x_n^2$ turns this into $2z+z^2=2\theta/\mu$, so that the front is at $\xi=z$ when
\begin{equation}
\theta=\mu\left(z+\tfrac12z^2\right).
\label{eq:theta}
\end{equation}
Inserting $dx_f/dt=D_f/[x_n(1+z)]$ in the front condition, we obtain
\begin{equation}
\frac{\partial u}{\partial\theta}=\frac{\partial^2u}{\partial\xi^2},\qquad u(0,\theta)=0,\qquad
1-u=\mu(1+z)\frac{\partial u}{\partial \xi}\ \text{ at } \xi=z .
\label{eq:scaled}
\end{equation}

Neither $x_n$ nor $n$ appears in this problem. Suppose that $u$ reaches $\sigma$ at the front, which is shown below for small enough $\sigma$ at given $\mu$. The next band then forms at the smallest $z$ for which $u=\sigma$ there. This $z$ depends on $\mu$ and $\sigma$ alone and is the same for each $n$. Calling it $p$, we have
\begin{equation}
\frac{x_{n+1}}{x_n}=1+p,\qquad x_n=x_1(1+p)^{n-1},\qquad \frac{t_{n+1}}{t_n}=(1+p)^2 .
\label{eq:spacing}
\end{equation}

The ratio is constant when depths are counted from the plane at which the hydrogen concentration is held at $a_0$. If they are counted from a plane lying deeper by $d$, the readings are $x_n'=x_n-d$, and
\begin{equation}
\frac{x'_{n+1}}{x'_n}=\frac{(1+p)x_n-d}{x_n-d}=1+p+\frac{p\,d}{x_n-d}\longrightarrow 1+p ,
\label{eq:shift}
\end{equation}
since $x_n$ grows without bound. Likewise $x'_n/\sqrt{t_n}$ tends to $\sqrt{2D_f}$. For such readings the spacing law and the time law are limits for large $n$.

\subsection{The spacing coefficient for a low threshold}

We now find $p$ for small $\sigma$ at fixed $\mu$. The functions $\xi$ and
\begin{equation}
h_3=\frac{\xi^3}{3!}+\theta\xi,\qquad h_5=\frac{\xi^5}{5!}+\theta\,\frac{\xi^3}{3!}+\frac{\theta^2}{2}\,\xi
\end{equation}
satisfy the scaled diffusion equation and vanish at $\xi=0$. Take the trial function $U=A\xi+Bh_3$. By Eq.~\eqref{eq:theta}, at the front $h_3=\mu z^2+O(z^3)$ and $\partial h_3/\partial\xi=\mu z+O(z^2)$. The front condition then reads
\begin{equation}
1-Az=\mu(1+z)(A+B\mu z)+O(z^2).
\end{equation}
The terms of order zero give $A=1/\mu$. Those of first order give $-A=\mu A+\mu^2B$, hence $B=-(1+\mu)/\mu^3$. The trial function is
\begin{equation}
U=\frac{\xi}{\mu}-\frac{1+\mu}{\mu^3}\,h_3 ,
\label{eq:U}
\end{equation}
and its value at the front is
\begin{equation}
U\big|_{\xi=z}=\frac z\mu-\frac{1+\mu}{\mu^2}\,z^2+O(z^3).
\label{eq:Uf}
\end{equation}

We show that the solution $u$ has the same first two terms. The difference $w=u-U$ satisfies the diffusion equation, vanishes at $\xi=0$ and at the start, and obeys
\begin{equation}
\mu(1+z)\frac{\partial w}{\partial\xi}+w=R(z)\quad\text{at }\xi=z .
\end{equation}
Here $R$ is the polynomial left over when $U$ is inserted in the front condition. Its terms of order zero and one vanish, so $|R|\le \kappa z^2$ for $0\le z\le1$, with $\kappa$ depending on $\mu$ alone. Compare $w$ with $W=2\kappa h_5/\mu^3$. At the front
\begin{equation}
\frac{\partial h_5}{\partial\xi}=\frac{z^4}{4!}+\frac{\theta z^2}{2}+\frac{\theta^2}{2}\ \ge\ \frac{\mu^2z^2}{2},
\end{equation}
because $\theta\ge\mu z$. It follows that
\begin{equation}
\mu(1+z)\frac{\partial W}{\partial\xi}+W\ \ge\ \kappa z^2\ \ge\ |R|.
\end{equation}
For $v=w-W$ and for $v=-w-W$ the combination $\mu(1+z)\,\partial v/\partial\xi+v$ is therefore not positive at the front. Suppose that $v$ were positive somewhere. By the maximum principle its largest value up to that time would lie at the front, where $v>0$ and $\partial v/\partial\xi\ge0$. The combination would then be positive, which is a contradiction. Thus $|w|\le W$. At the front $W=O(z^3)$, so Eq.~\eqref{eq:Uf} holds for $u$ as well. The value of $u$ at the front thus rises continuously from zero to positive values as $z$ grows from zero, and it reaches $\sigma$ if $\sigma$ is small enough at given $\mu$.

The nucleation condition $u=\sigma$ at $z=p$ becomes
\begin{equation}
\sigma=\frac p\mu-\frac{1+\mu}{\mu^2}\,p^2+O(p^3).
\end{equation}
To first order $p=\mu\sigma$. Inserting this in the quadratic term gives
\begin{equation}
p=\mu\sigma+\mu(1+\mu)\sigma^2+O(\sigma^3).
\label{eq:p}
\end{equation}
The first term expresses a balance of fluxes: the front supplies atoms at the rate $b_0D_f/x_n$, and the band removes them at the rate $D_cc^*/(p\,x_n)$ when the concentration at the front has reached the threshold.

\subsection{The Matalon--Packter law}

To first order in the threshold, Eq.~\eqref{eq:p} and the definitions of $\mu$ and $\sigma$ give
\begin{equation}
p=\frac{D_c\,c^*}{D_f\,b_0}.
\label{eq:first}
\end{equation}
The outer concentration enters through $D_f$. Let $m=2\lambda^2=D_f/D_a$. From
\begin{equation}
\sqrt\pi\operatorname{erf}\lambda=2\lambda-\tfrac23\lambda^3+O(\lambda^5),\qquad e^{\lambda^2}=1+\lambda^2+O(\lambda^4),
\end{equation}
Eq.~\eqref{eq:lambda} becomes
\begin{equation}
\frac{a_0}{b_0}=2\lambda^2+\tfrac43\lambda^4+O(\lambda^6)=m+\frac{m^2}{3}+O(m^3).
\end{equation}
Taking reciprocals, we find $b_0/a_0=1/m-1/3+O(m)$. Since $m$ is of the order of $a_0/b_0$,
\begin{equation}
\frac{D_a}{D_f}=\frac{b_0}{a_0}+\frac13+O\!\left(\frac{a_0}{b_0}\right).
\label{eq:DaDf}
\end{equation}
Insertion in Eq.~\eqref{eq:first} yields the Matalon--Packter law,
\begin{equation}
p=F(b_0)+\frac{G(b_0)}{a_0},\qquad F(b_0)=\frac{D_c\,c^*}{3D_a\,b_0},\qquad G(b_0)=\frac{D_c\,c^*}{D_a}.
\label{eq:MP}
\end{equation}
Two limits have been used in this order: first $c^*/b_0\to0$ at fixed $a_0/b_0$, then an expansion for small $a_0/b_0$. In this order of approximation $G$ does not depend on $b_0$, and $F$ is inversely proportional to $b_0$. A higher hydrogen concentration makes the front faster, so that it travels a smaller fraction of its depth before the threshold is reached again, and the bands lie closer together.

\subsection{Numerical illustration}

Consider a model glass with a silver ion concentration $b_0$ of 10²⁰ cm$^{-3}$, whose first band lies at a depth of 5000 nm. The remaining parameters are assumed: a hydrogen concentration $a_0$ of 2 × 10¹⁸ cm$^{-3}$, counted in atoms, diffusivities $D_a$ of 10⁻⁸ cm$^2$/s and $D_c$ of 10⁻⁹ cm$^2$/s, and a threshold $c^*$ of 10¹⁸ cm$^{-3}$.

Equation~\eqref{eq:lambda} gives $\lambda$ = 0.0997, and Eq.~\eqref{eq:Df} gives $D_f$ = 1.99 × 10⁻¹⁰ cm$^2$/s. The dimensionless parameters are $\mu$ = 5.03 and $\sigma$ = 0.0100. The two terms written out in Eq.~\eqref{eq:p} then give
\begin{center}
$p$ = 0.053.
\end{center}
The Matalon--Packter form, Eq.~\eqref{eq:MP}, has $F$ = 3.33 × 10⁻⁴ and $G/a_0$ = 0.0500, with the sum 0.0503. The difference from $p$ stems mainly from the second-order term of Eq.~\eqref{eq:p}, which is 0.0030.

By Eq.~\eqref{eq:time} the first band forms after 629 s. The second lies deeper by $p\,x_1$ = 270 nm. The eleventh band, ten intervals after the first, lies at a depth of 8400 nm and forms after 1800 s. If the hydrogen concentration is doubled and all else is kept, the same equations give $p$ = 0.026, and the relative spacing of the bands in the model glass falls to 0.49 of its former value.